# How electron-electron collisions populate energies above the source-drain drop: a numerical check

```python
"""Electron-electron collisions and energies above the source-drain drop.

Result under test: two electrons with kinetic energies E1, E2 <= V and angle
theta between their momenta can leave with one electron at most at
    E_plus = (S + sqrt(S^2 - 4 E1 E2 cos(theta)^2)) / 2,   S = E1 + E2,
in a parabolic band, so up to 2V although S is conserved.
With screened Coulomb collisions and phonon loss this makes a steady tail
above V whose density grows as the square of the hot-electron density.
V: potential-energy drop; shell: electrons held at energy V, isotropic;
gain: energy above V; beta: inverse screening length; alpha: Kane coefficient.
Internal algebra is in atomic units unless a name carries another unit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaincc

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
TIME = const.physical_constants["atomic unit of time"][0]
KB_EV = const.k / const.e
rng = np.random.default_rng(7)

# Rough model inputs
drop_ev = 1.2
mass = 0.33
permittivity = 11.7
temperature = 300.0
shell_cm3 = 1.0e17
cold_cm3 = 1.0e18
phonon_ev = 0.06
emission_s = 1.0e14
kane_per_ev = 0.5
ionisation_s = 1.0e12
conductivity_mass = 0.26
valleys = 6

to_au_density = 1.0e6 * BOHR**3
drop = drop_ev / HARTREE
thermal_ev = KB_EV * temperature
thermal = thermal_ev / HARTREE
cold = cold_cm3 * to_au_density
shell = shell_cm3 * to_au_density
beta = np.sqrt(4 * np.pi * cold / (permittivity * thermal))


# ---------- kinematics: definition (momentum triangle) against formula -----
def highest_energy(e1, e2, cosine, alpha=0.0, points=20001):
    """Largest final energy for which the final momenta can close a triangle."""
    def momentum(e):
        return np.sqrt(e * (1 + alpha * e))
    total = e1 + e2
    p1, p2 = momentum(e1), momentum(e2)
    pair = np.sqrt(max(p1**2 + p2**2 + 2 * p1 * p2 * cosine, 0.0))
    e = np.linspace(0, total, points)
    pa, pb = momentum(e), momentum(total - e)
    allowed = (np.abs(pa - pb) <= pair + 1e-10) & (pa + pb >= pair - 1e-10)
    return e[allowed].max()


def upper_limit(e1, e2, cosine):
    total = e1 + e2
    return 0.5 * (total + np.sqrt(total**2 - 4 * e1 * e2 * cosine**2))


for e1, e2, cosine in [(1, 1, 0), (1, 1, 1), (1, 1, -1), (1, 0.6, 1),
                       (1, 0.6, -1), (0.8, 0.7, 0.3), (2, 1, 0),
                       (0.9, 0.4, -0.6)]:
    assert abs(highest_energy(e1, e2, cosine)
               - upper_limit(e1, e2, cosine)) < 1e-3

checked = 0
for _ in range(400):
    e1, e2 = rng.uniform(0.05, 1, 2)
    cosine = rng.uniform(-1, 1)
    margin = e1 * e2 * (1 - cosine**2) - (1 - e1) * (1 - e2)
    if abs(margin) > 3e-3:
        assert (highest_energy(e1, e2, cosine) > 1) == (margin > 0)
        checked += 1
assert checked > 300

alpha_scaled = kane_per_ev * drop_ev
cosines = np.linspace(-1, 1, 401)
kane_limits = np.array([highest_energy(1, 1, c, alpha_scaled)
                        for c in cosines])
kane_best = cosines[kane_limits.argmax()]
kane_formula = alpha_scaled / (1 + alpha_scaled)
assert kane_limits.max() > 1.995 and kane_limits.max() <= 2 + 1e-12
assert abs(kane_best - kane_formula) < 0.011
kane_right_angle = highest_energy(1, 1, 0, alpha_scaled)


# ---------- closed gas: many random elastic pair collisions ----------------
def random_directions(count):
    v = rng.normal(size=(count, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


def collide(k):
    k = k[rng.permutation(len(k))]
    half = len(k) // 2
    a, b = k[:half], k[half:]
    centre = (a + b) / 2
    relative = np.linalg.norm(a - b, axis=1)[:, None] / 2
    new = relative * random_directions(half)
    return np.concatenate([centre + new, centre - new])


def relax(k, rounds=15):
    first = None
    for step in range(rounds):
        k = collide(k)
        if step == 0:
            first = np.sum(k**2, axis=1)
    return first, np.sum(k**2, axis=1)


particles = 200000
iso_first, iso_last = relax(random_directions(particles))
cone_deg = 5.0
cz = rng.uniform(np.cos(np.radians(cone_deg)), 1, particles)
phi = rng.uniform(0, 2 * np.pi, particles)
sz = np.sqrt(1 - cz**2)
beam = np.column_stack([sz * np.cos(phi), sz * np.sin(phi), cz])
beam_first, beam_last = relax(beam)
maxwell_above = gammaincc(1.5, 1.5)
maxwell_double = gammaincc(1.5, 3.0)
assert abs(iso_last.mean() - 1) < 1e-10
assert abs(np.mean(iso_first > 1) - 0.5) < 1e-4
assert iso_first.max() <= 2 + 1e-10
assert abs(np.mean(iso_last > 1) - maxwell_above) < 0.006
assert abs(np.mean(iso_last > 2) - maxwell_double) < 0.005
assert beam_first.max() <= 1 + np.sin(np.radians(2 * cone_deg)) + 1e-10
assert np.mean(beam_last > 1.25) < 0.005 < np.mean(iso_last > 1.25)


# ---------- screened Coulomb production above V + gain --------------------
def sigma_above(c, g, m):
    a = beta**2 * (beta**2 + 4 * g**2)
    big = beta**2 + 2 * g**2
    return (2 * np.pi * m**2 / (permittivity**2 * a)
            * (1 - big * c / np.sqrt(a + 4 * g**4 * c**2)))


def production(gain_ev, m=mass):
    """Average relative speed times cross section for one chosen electron."""
    ratio = gain_ev / drop_ev
    if ratio >= 1:
        return 0.0
    k = np.sqrt(2 * m * drop)
    low = np.arcsin(ratio)

    def integrand(theta):
        g = k * np.sin(theta / 2)
        c = min(ratio / np.sin(theta), 1.0)
        return 0.5 * np.sin(theta) * 2 * g / m * sigma_above(c, g, m)
    return quad(integrand, low, np.pi - low, limit=200, epsrel=1e-8)[0]


gain_test_ev = 0.30
samples = 1000000
k_shell = np.sqrt(2 * mass * drop)
ka = k_shell * random_directions(samples)
kb = k_shell * random_directions(samples)
g_old = (ka - kb) / 2
g_size = np.linalg.norm(g_old, axis=1)
g_new = g_size[:, None] * random_directions(samples)
energy_new = np.sum(((ka + kb) / 2 + g_new)**2, axis=1) / (2 * mass)
q2 = np.sum((g_new - g_old)**2, axis=1)
weight = (4 * np.pi * (2 * g_size / mass) * (mass / permittivity)**2
          / (q2 + beta**2)**2)
weight = weight * (energy_new > drop + gain_test_ev / HARTREE)
sampled = weight.mean()
sampled_error = weight.std() / np.sqrt(samples)
derived = production(gain_test_ev)
assert sampled_error < 0.015 * sampled
assert abs(sampled - derived) < 5 * sampled_error
rate_test_s = shell * derived / TIME

# ---------- steady phonon ladder above the shell --------------------------
phonons = 1 / np.expm1(phonon_ev / thermal_ev)
levels = 30
edges = (np.arange(1, levels + 2) - 0.5) * phonon_ev
edge_production = np.array([production(x) for x in edges])


def ladder(density_cm3, collisions=True, varying_states=False):
    """Density in each slice; slice 0 is held at density_cm3."""
    energy = drop_ev + phonon_ev * np.arange(levels + 1)
    states = np.sqrt(energy / drop_ev) if varying_states \
        else np.ones(levels + 1)
    up = np.zeros(levels + 1)
    down = np.zeros(levels + 1)
    up[:-1] = emission_s * phonons * states[1:]
    down[1:] = emission_s * (phonons + 1) * states[:-1]
    matrix = np.diag(up[1:] + down[1:])
    matrix -= np.diag(down[2:], 1) + np.diag(up[1:-1], -1)
    source = np.zeros(levels)
    if collisions:
        rate = density_cm3 * to_au_density * edge_production / TIME
        source = density_cm3 * (rate[:-1] - rate[1:])
    source[0] += up[0] * density_cm3
    return np.concatenate([[density_cm3], np.linalg.solve(matrix, source)])


with_ee = ladder(shell_cm3)
without_ee = ladder(shell_cm3, collisions=False)
doubled = ladder(2 * shell_cm3)
varied = ladder(shell_cm3, varying_states=True)
index = np.arange(levels + 1)
assert np.allclose(without_ee[:12] / shell_cm3,
                   np.exp(-index[:12] * phonon_ev / thermal_ev), rtol=1e-6)
balance = shell_cm3 * shell * edge_production / TIME / emission_s
middle = np.arange(8, 15)
balance_error = np.max(np.abs(with_ee[middle] / balance[middle - 1] - 1))
assert balance_error < 0.10
assert abs(doubled[10] / with_ee[10] - 4) < 0.01
assert with_ee[10] > 100 * without_ee[10]
crossover = int(np.argmax(with_ee[1:] > 2 * without_ee[1:])) + 1
# beyond twice the drop only phonon absorption carries electrons upward
beyond = int(round(drop_ev / phonon_ev)) + 2
assert np.isclose(with_ee[beyond + 1] / with_ee[beyond],
                  np.exp(-phonon_ev / thermal_ev), rtol=1e-5)

# ---------- size of neglected effects -------------------------------------
tail_energy = (drop_ev + gain_test_ev) / HARTREE
k_tail = np.sqrt(2 * mass * tail_energy)
v_tail = k_tail / mass


def cold_loss_integrand(chi):
    incoming = np.array([0, 0, k_tail])
    old = incoming / 2
    new = k_tail / 2 * np.array([np.sin(chi), 0, np.cos(chi)])
    final = incoming / 2 + new
    loss = (incoming @ incoming - final @ final) / (2 * mass)
    transfer2 = (new - old) @ (new - old)
    cross = (mass / permittivity)**2 / (transfer2 + beta**2)**2
    return cold * v_tail * loss * cross * 2 * np.pi * np.sin(chi)


cold_loss = quad(cold_loss_integrand, 0, np.pi, limit=300,
                 points=[0.05, 0.2, 1.0])[0]
x = (k_tail / beta)**2
cold_formula = (2 * np.pi * cold / (permittivity**2 * k_tail)
                * (np.log1p(x) - x / (1 + x)))
assert abs(cold_loss / cold_formula - 1) < 1e-6
plasma = np.sqrt(4 * np.pi * cold / (permittivity * mass))
plasmon_loss = (plasma**2 / (permittivity * v_tail)
                * np.log(beta * v_tail / plasma))
phonon_loss_ev_s = phonon_ev * emission_s
to_ev_s = HARTREE / TIME
fall_time = gain_test_ev / phonon_loss_ev_s
speed = np.sqrt(2 * drop / mass) * BOHR / TIME
kane_speed = speed * np.sqrt(1 + alpha_scaled) / (1 + 2 * alpha_scaled)
scatter_s = emission_s * (2 * phonons + 1)
displacement = np.sqrt(2 * fall_time * scatter_s) / scatter_s * 1e9
kane_mass = mass * (1 + 2 * alpha_scaled)
band_states = 2 * valleys * (mass * thermal / (2 * np.pi))**1.5
shell_states = (2 * valleys * mass**1.5 * np.sqrt(2 * drop)
                / (2 * np.pi**2) * phonon_ev / HARTREE)
mean_relative_speed = 4 / 3 * np.sqrt(2 * drop / mass)
born = 1 / (permittivity * mean_relative_speed)

print(f"drop V = {drop_ev:.2f} eV; twice V = {2*drop_ev:.2f} eV")
print(f"mass = {mass:.2f} electron masses; permittivity = {permittivity:.1f}")
print(f"temperature = {temperature:.0f} K; kT = {thermal_ev:.5f} eV")
print(f"shell density = {shell_cm3:.1e} cm^-3")
print(f"cold density = {cold_cm3:.1e} cm^-3")
print(f"screening length = {BOHR*1e9/beta:.3f} nm")
print(f"phonon energy = {phonon_ev:.3f} eV; occupation = {phonons:.4f}")
print(f"spontaneous emission rate = {emission_s:.1e} s^-1")
print(f"phonon energy loss = {phonon_loss_ev_s:.2e} eV/s")
for angle in (0, 30, 60, 90):
    limit = drop_ev * upper_limit(1, 1, np.cos(np.radians(angle)))
    print(f"highest energy, both at V, angle {angle} deg = {limit:.3f} eV")
print(f"criterion cases checked = {checked}")
print(f"gas: fraction above V, first round = {np.mean(iso_first>1):.4f}")
print(f"gas: fraction above V, 15 rounds = {np.mean(iso_last>1):.4f}")
print(f"Maxwellian fraction above V = {maxwell_above:.4f}")
print(f"gas: fraction above 2V, 15 rounds = {np.mean(iso_last>2):.4f}")
print(f"Maxwellian fraction above 2V = {maxwell_double:.4f}")
print(f"gas: final mean energy / V = {iso_last.mean():.6f}")
print(f"isotropic: fraction above 1.25 V = {np.mean(iso_last>1.25):.4f}")
print(f"{cone_deg:.0f} deg beam: fraction above 1.25 V = "
      f"{np.mean(beam_last>1.25):.5f}")
print(f"test gain above V = {gain_test_ev:.2f} eV")
print(f"production per shell electron, formula = {rate_test_s:.4e} s^-1")
print(f"same, sampled = {shell*sampled/TIME:.4e} s^-1")
print(f"sampling standard error = {100*sampled_error/sampled:.2f} percent")
for i in (5, 10, 15):
    print(f"slice at {drop_ev+i*phonon_ev:.2f} eV, with e-e = "
          f"{with_ee[i]:.3e} cm^-3")
    print(f"  without e-e = {without_ee[i]:.3e} cm^-3")
print(f"first slice more than doubled by e-e = "
      f"{drop_ev+crossover*phonon_ev:.2f} eV")
print(f"slice at 1.80 eV, ratio on doubling shell = "
      f"{doubled[10]/with_ee[10]:.4f}")
print(f"flux-balance estimate, largest error = {100*balance_error:.1f} percent")
print(f"Kane coefficient = {kane_per_ev:.2f} eV^-1")
print(f"Kane limit at 90 deg = {drop_ev*kane_right_angle:.3f} eV")
print(f"Kane best angle = {np.degrees(np.arccos(kane_formula)):.1f} deg")
print(f"rate ratio, Kane velocity mass {kane_mass:.3f} = "
      f"{production(gain_test_ev,kane_mass)/derived:.3f}")
print(f"rate ratio, mass {conductivity_mass:.2f} = "
      f"{production(gain_test_ev,conductivity_mass)/derived:.3f}")
print(f"varying phonon rates: 1.80 eV slice ratio = "
      f"{varied[10]/with_ee[10]:.3f}")
print(f"cold-electron loss / phonon loss = "
      f"{cold_loss*to_ev_s/phonon_loss_ev_s:.4f}")
print(f"plasmon loss / phonon loss = "
      f"{plasmon_loss*to_ev_s/phonon_loss_ev_s:.4f}")
print(f"time to lose the test gain = {fall_time:.2e} s")
print(f"rough ionisation rate = {ionisation_s:.1e} s^-1")
print(f"ionisation probability in that time = "
      f"{-np.expm1(-ionisation_s*fall_time):.3f}")
print(f"rms displacement, parabolic speed = {displacement*speed:.1f} nm")
print(f"rms displacement, Kane speed = {displacement*kane_speed:.1f} nm")
print(f"same spin and valley pair fraction = {1/(2*valleys):.4f}")
print(f"cold density / band density of states = {cold/band_states:.4f}")
print(f"occupation of shell states = {shell/shell_states:.2e}")
print(f"Born parameter = {born:.3f}")
print("all tests passed")
```

It prints:

```
drop V = 1.20 eV; twice V = 2.40 eV
mass = 0.33 electron masses; permittivity = 11.7
temperature = 300 K; kT = 0.02585 eV
shell density = 1.0e+17 cm^-3
cold density = 1.0e+18 cm^-3
screening length = 4.088 nm
phonon energy = 0.060 eV; occupation = 0.1089
spontaneous emission rate = 1.0e+14 s^-1
phonon energy loss = 6.00e+12 eV/s
highest energy, both at V, angle 0 deg = 1.200 eV
highest energy, both at V, angle 30 deg = 1.800 eV
highest energy, both at V, angle 60 deg = 2.239 eV
highest energy, both at V, angle 90 deg = 2.400 eV
criterion cases checked = 394
gas: fraction above V, first round = 0.5000
gas: fraction above V, 15 rounds = 0.3909
Maxwellian fraction above V = 0.3916
gas: fraction above 2V, 15 rounds = 0.1118
Maxwellian fraction above 2V = 0.1116
gas: final mean energy / V = 1.000000
isotropic: fraction above 1.25 V = 0.2893
5 deg beam: fraction above 1.25 V = 0.00046
test gain above V = 0.30 eV
production per shell electron, formula = 2.1437e+10 s^-1
same, sampled = 2.1054e+10 s^-1
sampling standard error = 0.65 percent
slice at 1.50 eV, with e-e = 2.958e+13 cm^-3
  without e-e = 9.125e+11 cm^-3
slice at 1.80 eV, with e-e = 4.165e+12 cm^-3
  without e-e = 8.326e+06 cm^-3
slice at 2.10 eV, with e-e = 7.042e+11 cm^-3
  without e-e = 7.597e+01 cm^-3
first slice more than doubled by e-e = 1.44 eV
slice at 1.80 eV, ratio on doubling shell = 4.0000
flux-balance estimate, largest error = 5.3 percent
Kane coefficient = 0.50 eV^-1
Kane limit at 90 deg = 2.324 eV
Kane best angle = 68.0 deg
rate ratio, Kane velocity mass 0.726 = 0.743
rate ratio, mass 0.26 = 1.078
varying phonon rates: 1.80 eV slice ratio = 0.835
cold-electron loss / phonon loss = 0.0293
plasmon loss / phonon loss = 0.0318
time to lose the test gain = 5.00e-14 s
rough ionisation rate = 1.0e+12 s^-1
ionisation probability in that time = 0.049
rms displacement, parabolic speed = 32.4 nm
rms displacement, Kane speed = 18.6 nm
same spin and valley pair fraction = 0.0833
cold density / band density of states = 0.0350
occupation of shell states = 1.96e-04
Born parameter = 0.124
all tests passed
```
